\section*{Why TiN Growth from TiCl4 and NH3 Requires Reduction of Titanium}

\section{Counting the atoms}

\noindent\textbf{Q.} I grow titanium nitride by alternating pulses of TiCl$_4$ and NH$_3$. In each pulse chlorine leaves the surface as HCl and nitrogen takes its place. That looks like ligand exchange from beginning to end. Is anything missing from this picture?

\noindent\textbf{A.} Let us first see what film the picture predicts. In ligand exchange, each chlorine removed from titanium leaves with one hydrogen from ammonia. A TiCl$_4$ molecule brings four chlorines, so four hydrogens are needed. One NH$_3$ supplies three. Each titanium therefore uses $4/3$ of an ammonia molecule, and if all that nitrogen stays, the film has $4/3$ nitrogen per titanium:
\begin{equation}
3\,\mathrm{TiCl_4}+4\,\mathrm{NH_3}\rightarrow \mathrm{Ti_3N_4}+12\,\mathrm{HCl}.
\label{eq:exchange}
\end{equation}
This is a balanced reaction, but its product is Ti$_3$N$_4$, not TiN.

\noindent\textbf{Q.} Could a different proportion of the two precursors give TiN?

\noindent\textbf{A.} No. Suppose that $a$ molecules of TiCl$_4$ and $b$ of NH$_3$ are consumed, and that the products are $c$ units of TiN and $d$ molecules of HCl. Atom conservation requires
\begin{align}
\text{Ti:}&\quad a=c, & \text{Cl:}&\quad 4a=d,\nonumber\\
\text{H:}&\quad 3b=d, & \text{N:}&\quad b=c.
\end{align}
The chlorine and hydrogen conditions give $b=4a/3$. The titanium and nitrogen conditions give $b=a$. Both hold only for $a=b=0$, which is no growth at all. Supplying more ammonia does not help, because $b$ counts what is consumed, not what is supplied.

\noindent\textbf{Q.} My film is TiN, so where does the surplus nitrogen go?

\noindent\textbf{A.} It must leave in some product. It cannot leave as NH$_3$, because its hydrogen has already gone into HCl. The simplest product that can carry it away is N$_2$. I take HCl and N$_2$ as the only byproducts here; others, such as hydrazine, are treated later. With $e$ molecules of N$_2$ added to the products, the nitrogen condition becomes $b=c+2e$, and the other three are unchanged. Therefore
\begin{equation}
e=\frac{b-c}{2}=\frac{1}{2}\left(\frac{4}{3}c-c\right)=\frac{c}{6}.
\end{equation}
Choosing $c=6$ clears the fractions: $a=6$, $d=24$, $b=8$ and $e=1$. The overall reaction is
\begin{equation}
6\,\mathrm{TiCl_4}+8\,\mathrm{NH_3}\rightarrow
6\,\mathrm{TiN}+24\,\mathrm{HCl}+\mathrm{N_2}.
\label{eq:redox}
\end{equation}
Apart from an overall scale, the four conditions leave no freedom. With these byproducts, one N$_2$ must leave for every six TiN.

This is a balance over complete cycles in steady growth, when the surface returns to the same state after each cycle. During the first few cycles, or within a single pulse, groups stored on the surface can make the momentary ratio different.

\section{What is reduced}

\noindent\textbf{Q.} You have used only atom counting. Why is this called a reduction of titanium?

\noindent\textbf{A.} Oxidation numbers express the same balance in electrons. They are a rule for assigning electrons, not measured charges. Count Cl as $-1$, H in NH$_3$ and HCl as $+1$, and N in ammonia and in the nitride as $-3$. Titanium is then $+4$ in TiCl$_4$ and $+3$ in TiN. The two half-reactions are
\begin{align}
\mathrm{Ti}(+4)+\mathrm{e^-}&\rightarrow\mathrm{Ti}(+3),\\
2\,\mathrm{N}(-3)&\rightarrow\mathrm{N_2}+6\,\mathrm{e^-}.
\end{align}
The second supplies six electrons and the first takes one, so the first must occur six times for each time the second occurs. This gives the ratio in Eq.~\eqref{eq:redox} again.

Ligand exchange changes none of these numbers. For example,
\begin{equation}
\text{--TiCl}+\mathrm{NH_3}\rightarrow\text{--TiNH}_2+\mathrm{HCl}
\end{equation}
replaces a ligand counted as $-1$ by another counted as $-1$: NH$_2$ has $-3+2=-1$. Titanium stays at $+4$. Any sequence of such steps also leaves it at $+4$, and Ti$_3$N$_4$ is the nitride with that value, since $3(+4)+4(-3)=0$.

\noindent\textbf{Q.} Does the balance tell me in which pulse the reduction takes place?

\noindent\textbf{A.} No. It fixes the net result of a cycle, not the sequence of events. Nor does it prove that the film is TiN. That is an input from your film analysis. If the film were Ti$_3$N$_4$, Eq.~\eqref{eq:exchange} would suffice.

\noindent\textbf{Q.} Could I tell the two cases apart by measuring HCl?

\noindent\textbf{A.} Not from its total amount. Equation~\eqref{eq:exchange} gives $12/3=4$ HCl per titanium, and Eq.~\eqref{eq:redox} gives $24/6=4$. The ammonia consumption is also the same: $4/3$ and $8/6$. To see why, subtract twice Eq.~\eqref{eq:exchange} from Eq.~\eqref{eq:redox}. All the precursors and all the HCl cancel, leaving
\begin{equation}
2\,\mathrm{Ti_3N_4}\rightarrow6\,\mathrm{TiN}+\mathrm{N_2}.
\label{eq:loss}
\end{equation}
The difference lies in the nitrogen content of the film and in the N$_2$ released. Equation~\eqref{eq:loss} is a difference of two balances. It does not mean that Ti$_3$N$_4$ forms as an intermediate.

\section{Films that are not ideal}

\noindent\textbf{Q.} My films contain some chlorine, and their N/Ti ratio is not exactly one. Does the argument survive?

\noindent\textbf{A.} Yes, with a different ratio. Write the film as TiN$_x$Cl$_y$H$_z$ and let $\nu$ be the number of N$_2$ molecules released per titanium. Of the four chlorines brought by each titanium, $y$ remain, so $4-y$ HCl molecules leave. The hydrogen for these molecules, and the $z$ hydrogens kept by the film, come from $b$ ammonia molecules:
\begin{equation}
3b=(4-y)+z.
\end{equation}
The nitrogen balance is $b=x+2\nu$. Solving it for $\nu$ and inserting $b$ gives
\begin{equation}
\nu=\frac{1}{2}\left(\frac{4-y+z}{3}-x\right)
=\frac{4-3x-y+z}{6}.
\label{eq:film}
\end{equation}
In electron language, the titanium in the film has oxidation number $3x+y-z$. The numerator is the drop from $+4$, and the denominator is the number of electrons released per N$_2$.

Consider films without chlorine or hydrogen. At $x=4/3$ no N$_2$ is released, which is pure exchange. At $x=1$ we recover $\nu=1/6$. At $x=0$ the formula gives $\nu=2/3$, the amount needed to reduce titanium all the way to the metal. That last case is a check on the counting, not a proposed process. For $x>4/3$, $\nu$ is negative: N$_2$ would have to be taken up, so such a film cannot form with HCl and N$_2$ as the only byproducts.

For a nitrogen-rich film with $x=1.05$ and $y=z=0$,
\begin{equation}
\nu=\frac{4-3.15}{6}=0.1417,
\end{equation}
which is 15\% below the value $0.1667$ for TiN. Five per cent more nitrogen has a threefold effect because each nitrogen counts for three electrons, while only one electron per titanium is needed in the first place. For $x=1$, $y=0.02$ and $z=0$, the result is $0.1633$, a decrease of 2\%.

\noindent\textbf{Q.} What if there are other gaseous products, such as hydrogen, chlorine, hydrazine or ammonium chloride?

\noindent\textbf{A.} Let $n(\mathrm{X})$ be the net amount of X produced, negative if X is consumed. For a TiN film, let $b$ now be the total ammonia consumed, and write $s=n(\mathrm{NH_4Cl})$. Chlorine, hydrogen and nitrogen conservation give
\begin{align}
4n(\mathrm{TiN})&=n(\mathrm{HCl})+2n(\mathrm{Cl_2})+s,\label{eq:cl}\\
3b&=n(\mathrm{HCl})+2n(\mathrm{H_2})+4n(\mathrm{N_2H_4})+4s,\label{eq:h}\\
b&=n(\mathrm{TiN})+2n(\mathrm{N_2})+2n(\mathrm{N_2H_4})+s.\label{eq:n}
\end{align}
Multiply Eq.~\eqref{eq:n} by three and equate it to Eq.~\eqref{eq:h}, with $n(\mathrm{HCl})$ taken from Eq.~\eqref{eq:cl}:
\begin{align}
&3n(\mathrm{TiN})+6n(\mathrm{N_2})+6n(\mathrm{N_2H_4})+3s\nonumber\\
&\quad=4n(\mathrm{TiN})-2n(\mathrm{Cl_2})-s
+2n(\mathrm{H_2})+4n(\mathrm{N_2H_4})+4s .
\end{align}
The terms in $s$ are $3s$ on both sides and cancel. Collecting the rest,
\begin{equation}
6n(\mathrm{N_2})+2n(\mathrm{Cl_2})+2n(\mathrm{N_2H_4})
-2n(\mathrm{H_2})=n(\mathrm{TiN}).
\label{eq:general}
\end{equation}
Ammonium chloride changes the ammonia consumption but not the N$_2$ ratio, because HCl and NH$_3$ combine without changing any oxidation number.

Hydrogen enters with a minus sign. If H$_2$ is produced, hydrogen has itself taken up electrons, so more N$_2$ must form for given amounts of Cl$_2$ and N$_2$H$_4$. If H$_2$ is supplied and consumed, it can replace ammonia as the reductant. Setting the other redox products to zero gives $n(\mathrm{H_2})=-n(\mathrm{TiN})/2$, or
\begin{equation}
6\,\mathrm{TiCl_4}+6\,\mathrm{NH_3}+3\,\mathrm{H_2}
\rightarrow6\,\mathrm{TiN}+24\,\mathrm{HCl}.
\end{equation}
Titanium is still reduced, but no N$_2$ is required. Whether H$_2$ reacts fast enough at your surface is a separate question.

\section{Why nitrogen rather than chlorine}

\noindent\textbf{Q.} Equation~\eqref{eq:general} also allows Cl$_2$ to carry away the oxidation. Why should ammonia be oxidized instead of chloride?

\noindent\textbf{A.} Atom counting cannot decide that. Energy can tell us which route is favoured, though not which is faster. The chlorine route for six TiN is
\begin{equation}
6\,\mathrm{TiCl_4}+6\,\mathrm{NH_3}\rightarrow
6\,\mathrm{TiN}+18\,\mathrm{HCl}+3\,\mathrm{Cl_2}.
\label{eq:chlorine}
\end{equation}
Subtract it from Eq.~\eqref{eq:redox}. The solid and TiCl$_4$ cancel. Two NH$_3$ remain as reactants, and $24-18=6$ HCl and one N$_2$ remain as products. The three Cl$_2$ change side because a product has been subtracted:
\begin{equation}
2\,\mathrm{NH_3}+3\,\mathrm{Cl_2}\rightarrow
\mathrm{N_2}+6\,\mathrm{HCl}.
\label{eq:gas}
\end{equation}
If the Gibbs energy of this reaction is negative, the N$_2$ route is favoured over the Cl$_2$ route for the same amount of TiN. No energy of the solid is needed.

\noindent\textbf{Q.} How large is that preference?

\noindent\textbf{A.} I use computed energies of the four isolated molecules. Their geometries and vibrational frequencies come from Hartree--Fock theory in the cc-pVDZ basis. The electronic energy is MP2 in the cc-pVQZ basis, plus the difference between CCSD(T) and MP2 in cc-pVDZ, all with frozen cores, and with density-fitted integrals in the cc-pVTZ and cc-pVQZ MP2 energies:
\begin{equation}
\Delta E=-4.55+0.20=-4.35\ \mathrm{eV}.
\end{equation}
Going from cc-pVTZ to cc-pVQZ changes the MP2 value by $+0.22$ eV, about 5\% of the magnitude of $\Delta E$. This shift shows the sensitivity to the basis; it is not a bound on the remaining error. Other settings matter as well: in cc-pVTZ, using measured geometries changes the MP2 value by about $-0.08$ eV, and adding diffuse functions then changes it by about $+0.13$ eV. The CCSD(T) correction is computed only in cc-pVDZ, so its own basis error is not included. Core correlation, relativity, anharmonic vibration and correlation beyond CCSD(T) are left out.

Temperature and pressure matter too. For an ideal gas of molecules with partition function $q$, the Gibbs energy per molecule is $-kT\ln(q/N)$. The translational part of $q$ is proportional to the volume, and $V/N=kT/p$. For closed-shell molecules with rigid rotation and harmonic vibration this gives
\begin{align}
G={}&E+\sum_i\left[\frac{\hbar\omega_i}{2}
+kT\ln\!\left(1-e^{-\hbar\omega_i/kT}\right)\right]\nonumber\\
&-kT\ln\!\left[\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2}
\frac{kT}{p}\,q_{\rm rot}\right].
\label{eq:gibbs}
\end{align}
Here $m$ is the molecular mass and $\omega_i$ are the vibrational frequencies. The classical rotational factor is $q_{\rm rot}=2IkT/(\sigma\hbar^2)$ for a linear molecule, with moment of inertia $I$ and symmetry number $\sigma$. For ammonia it is $(\sqrt{\pi}/\sigma)\prod_{j=1}^{3}(2I_jkT/\hbar^2)^{1/2}$, with $\sigma=3$. For HCl at 673 K the classical factor differs from the explicit sum over rotational levels by 0.75\% of that sum.

At 673 K, with each gas at 1 Torr, the terms beyond $E$ contribute $-3.24$ eV to reaction~\eqref{eq:gas}, of which $-0.76$ eV is zero-point energy. Thus
\begin{equation}
\Delta G=-4.35-3.24=-7.59\ \mathrm{eV}
\end{equation}
per six TiN, or about $-1.3$ eV per TiN. The second decimals in the sum are kept only so that it can be followed; the basis shift is larger than they are. Hartree--Fock vibrational frequencies are also somewhat too high; measured fundamentals would make the thermal terms about 0.1 eV less negative, and measured harmonic frequencies about 0.05 eV. For comparison, tabulated thermochemical data for the four gases give $\Delta G=-7.4$ eV under the same conditions, or $-1.2$ eV per TiN. The basis shift and the CCSD(T) correction are both small beside this value, so neither puts its sign in doubt.

\noindent\textbf{Q.} My gases are not all at 1 Torr. Does that matter?

\noindent\textbf{A.} Equation~\eqref{eq:gibbs} contains $+kT\ln p$ for each molecule. With pressures $p_{\rm X}$ measured in Torr,
\begin{equation}
\Delta G(p)=\Delta G(1\,\mathrm{Torr})
+kT\ln\frac{p_{\mathrm{N_2}}\,p_{\mathrm{HCl}}^{6}}
{p_{\mathrm{NH_3}}^{2}\,p_{\mathrm{Cl_2}}^{3}} .
\end{equation}
Five gas molecules become seven. Lowering all pressures by the same factor therefore makes $\Delta G$ more negative. Lowering the chlorine pressure alone makes it less negative, until at some trace pressure the two routes balance. So the result does not say that the Cl$_2$ pressure is zero. It says that chlorine at the stated pressures would release free energy by oxidizing ammonia.

This is a comparison of end states. It gives no rate, and it does not show that either route is downhill from the precursors, because the energy of solid TiN has cancelled.

\section{Looking for the nitrogen}

\noindent\textbf{Q.} How much N$_2$ should I expect from a real wafer?

\noindent\textbf{A.} Take one flat side of a 300 mm wafer, growth of 0.03 nm per cycle and a temperature of 673 K. TiN has the rock-salt structure, with four titanium atoms per cubic cell. With the lattice constant set to 0.424 nm for this example, the titanium density is
\begin{equation}
\frac{4}{(0.424\times10^{-7}\,\mathrm{cm})^3}
=5.248\times10^{22}\ \mathrm{cm^{-3}}.
\end{equation}
Multiplying by the growth, $0.03\times10^{-7}$ cm, gives $1.574\times10^{14}$ Ti per cm$^2$ in each cycle. Four times this number is the HCl released, $6.30\times10^{14}$ per cm$^2$. One sixth of the titanium number is the N$_2$ released, $2.62\times10^{13}$ per cm$^2$.

The wafer area is 706.9 cm$^2$, so one cycle releases $1.85\times10^{16}$ N$_2$ molecules. If they were held in a closed volume of 1 L at 673 K, the ideal-gas law $p=NkT/V$ would give 1.29 mTorr. The HCl would give 31.0 mTorr, 24 times as much. Nitrogen is thus one part in 25, or 4\%, of the gaseous products. A film of 10 nm takes about 333 cycles and releases $6.2\times10^{18}$ N$_2$ molecules in all.

If your purge gas is nitrogen, this small signal sits on the purge background. An argon purge removes that particular difficulty.

\noindent\textbf{Q.} With argon, can I simply measure N$_2$ and divide by the titanium deposited?

\noindent\textbf{A.} Only if ammonia does not also decompose on hot surfaces:
\begin{equation}
2\,\mathrm{NH_3}\rightarrow\mathrm{N_2}+3\,\mathrm{H_2}.
\end{equation}
At 673 K this reaction is strongly downhill, by about 1.3 eV with each gas at 1 Torr, and at equilibrium almost all the ammonia would decompose. Only its rate limits it, and that rate depends on the surfaces in your reactor, so the share used below is an illustration and not a bound. Suppose the pulse supplies 100 NH$_3$ molecules per deposited titanium. If 1\% of them crack, that is one molecule per titanium, which yields 0.50 N$_2$. This is three times the $0.1667$ N$_2$ released by the reduction. Cracking of only 0.33\% of the dose already produces as much N$_2$ as the reduction does.

Hydrogen provides the correction. With no Cl$_2$ or N$_2$H$_4$, dividing Eq.~\eqref{eq:general} by six gives
\begin{equation}
n(\mathrm{N_2})-\frac{n(\mathrm{H_2})}{3}
=\frac{n(\mathrm{TiN})}{6}.
\label{eq:measure}
\end{equation}
This holds for net amounts even if some of the hydrogen from cracking goes on to reduce titanium. For a film TiN$_x$Cl$_y$H$_z$, the right side per titanium is $(4-3x-y+z)/6$ from Eq.~\eqref{eq:film} instead of $1/6$. In the 1\% example, the total is $0.50+0.167=0.667$ N$_2$ and 1.50 H$_2$ per titanium, and the left side is $0.667-0.50=0.167$. The subtraction magnifies errors, however. A 3\% error in the measured H$_2$ changes the left side by 0.015, which is 9\% of the result, and a 3\% error in the measured N$_2$ changes it by 0.020, which is 12\%.

\noindent\textbf{Q.} How close is this example to a real reactor?

\noindent\textbf{A.} The temperature, growth per cycle and lattice constant are inputs chosen near typical values for this process. The further digits of the gas amounts only let you follow the arithmetic. The 1 L closed volume and the ammonia dose are chosen for illustration. A real reactor is pumped and swept by gas, so the pressures above set a scale for the amounts and do not predict a gauge reading. Both sides of the wafer and the chamber walls may also be coated, which raises the total amounts in proportion to the coated area. A film less dense than the ideal crystal contains less titanium for the same thickness, and the gas amounts fall with it. If HCl combines with excess ammonia in cooler parts of the system, the HCl signal falls while the N$_2$ ratio is unchanged.

Of the departures we have put numbers to, ammonia cracking can be the largest: at 1\% cracking of the assumed dose it adds three times the N$_2$ of the reduction, which makes the total four times as large. The nitrogen-rich film changes the N$_2$ by 15\% and the residual chlorine by 2\%. A measured N$_2$/Ti ratio different from $1/6$ is therefore not by itself evidence against reduction. The film composition, the H$_2$ and any Cl$_2$ or N$_2$H$_4$ must be known as well. The main values used here are collected in the numerical output below. In its first line, ``without N2'' means with HCl as the only byproduct and no added H$_2$.

\section*{Table of computed values}
\begin{verbatim}
Balanced reactions to TiN without N2: 0
Pure exchange: 3 TiCl4 + 4 NH3 -> 1 Ti3N4 + 12 HCl
N2 route: 6 TiCl4 + 8 NH3 -> 6 TiN + 24 HCl + 1 N2
Cl2 route: 6 TiCl4 + 6 NH3 -> 6 TiN + 18 HCl + 3 Cl2
H2 co-reactant: 6 TiCl4 + 6 NH3 + 3 H2 -> 6 TiN + 24 HCl
Route difference: 3 Cl2 + 2 NH3 -> 6 HCl + 1 N2
Cracking: 2 NH3 -> 1 N2 + 3 H2
Per TiN: NH3 1.3333, HCl 4.0000, N2 0.1667
N2 share of gas products: 4.0 %
Bond length in NH3: 1.008 angstrom
Bond length in Cl2: 2.007 angstrom
Bond length in N2: 1.077 angstrom
Bond length in HCl: 1.277 angstrom
Largest remaining gradient: 1.2e-07 hartree/bohr
Energies of the route difference, per 6 TiN:
  MP2/cc-pVTZ: -4.77 eV
  MP2/cc-pVQZ: -4.55 eV
  basis shift TZ to QZ: 0.215 eV
  CCSD(T) - MP2, cc-pVDZ: 0.20 eV
  electronic total: -4.35 eV
  zero-point part: -0.76 eV
  thermal part incl. zero point: -3.24 eV
  Gibbs energy: -7.59 eV
  Gibbs energy per TiN: -1.27 eV
Classical rotor error for HCl: 0.75 %
Temperature: 673 K
Pressure of each gas: 1.0 Torr
TiN lattice constant: 0.424 nm
Growth per cycle: 0.030 nm
Film thickness: 10.0 nm
Cycles: 333
Wafer area, one side: 706.9 cm2
Ti density: 5.248e+22 per cm3
Ti per cycle: 1.574e+14 per cm2
HCl per cycle: 6.297e+14 per cm2
N2 per cycle: 2.624e+13 per cm2
N2 per cycle, wafer: 1.855e+16 molecules
N2 for whole film, wafer: 6.182e+18 molecules
Closed hot volume: 1.0 L
N2 pressure per cycle: 1.29 mTorr
HCl pressure per cycle: 31.0 mTorr
N2 per Ti, film N/Ti = 1.05: 0.1417
  change from TiN: -15.0 %
N2 per Ti, film Cl/Ti = 0.02: 0.1633
  change from TiN: -2.0 %
NH3 dose per deposited Ti: 100
Cracked share giving equal N2: 0.33 %
N2 per Ti if 1 % of dose cracks: 0.50
  relative to redox N2: 3.0 times
\end{verbatim}
